\section*{Negative self-repulsion and Hartree–Fock collapse in robust pair-atomic density fitting, part 1}

(Sections cited here and not found follow in the second part.)

\section{What is being approximated}

\noindent\textit{Q.} A colleague's Hartree--Fock run with pair-atomic density fitting ended far below the energy of the same molecule computed with exact integrals. I thought the robust formula made fitting errors second order. What exactly is approximated?

\noindent\textit{A.} Take atomic units (energies in hartree, $E_h$, lengths in bohr) and $n$ real normalised atomic orbitals $\mu,\nu,\dots$. The Coulomb product of two charge distributions is
\begin{equation}
(f|g)=\iint \frac{f(\mathbf r)\,g(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'
=\int\frac{d^3k}{(2\pi)^3}\,\frac{4\pi}{k^2}\,\hat f(\mathbf k)^*\,\hat g(\mathbf k).
\label{eq:coul}
\end{equation}
The second form uses the Fourier transform $4\pi/k^2$ of $1/r$ and shows that $\|f\|^2\equiv(f|f)>0$ for every $f\neq0$. Arrange the integrals $G_{\mu\nu,\lambda\sigma}=(\mu\nu|\lambda\sigma)$ as an $n^2\times n^2$ matrix over ordered pairs. For any vector $x$, with $\rho[x]=\sum x_{\mu\nu}\,\mu\nu$, we have $x^TGx=\|\rho[x]\|^2\ge0$. The positive semidefiniteness (PSD) of $G$ is the statement that any charge distribution repels itself.

Fitting uses $n_{\rm aux}$ linearly independent auxiliary functions $P$, with $V_{PQ}=(P|Q)$ positive definite and $B_{P,\mu\nu}=(P|\mu\nu)$. Each product is replaced by $\widetilde{\mu\nu}=\sum_P C_{P,\mu\nu}P$, leaving a residual $\Delta_{\mu\nu}=\mu\nu-\widetilde{\mu\nu}$. In the pair-atomic scheme, a product with $\mu$ on atom $A$ and $\nu$ on atom $B$ may use only the auxiliaries on $A$ and $B$, its domain. The coefficients minimise $\|\Delta_{\mu\nu}\|^2$. Setting the derivative with respect to $C_{P,\mu\nu}$ to zero gives $(P|\Delta_{\mu\nu})=0$ for every $P$ in the domain, so $\widetilde{\mu\nu}=\Pi_{AB}\,\mu\nu$, where $\Pi_{AB}$ is the Coulomb-orthogonal projector on the span of the domain. The robust integral is
\begin{equation}
G^{\rm rob}_{\mu\nu,\lambda\sigma}=(\mu\nu|\widetilde{\lambda\sigma})+(\widetilde{\mu\nu}|\lambda\sigma)-(\widetilde{\mu\nu}|\widetilde{\lambda\sigma}),
\qquad G^{\rm rob}=B^TC+C^TB-C^TVC .
\label{eq:rob}
\end{equation}
Insert $\widetilde{\mu\nu}=\mu\nu-\Delta_{\mu\nu}$ and write $f=\mu\nu$, $g=\lambda\sigma$:
\begin{align}
G^{\rm rob}&=[(f|g)-(f|\Delta_g)]+[(f|g)-(\Delta_f|g)]\nonumber\\
&\quad-[(f|g)-(f|\Delta_g)-(\Delta_f|g)+(\Delta_f|\Delta_g)]\nonumber\\
&=(f|g)-(\Delta_f|\Delta_g).
\label{eq:second}
\end{align}
The terms linear in the residuals cancel for any choice of $C$, so the error is indeed second order. It also has a fixed sign. With $\Delta[x]=\sum x_{\mu\nu}\Delta_{\mu\nu}$,
\begin{equation}
x^TG^{\rm rob}x=\|\rho[x]\|^2-\|\Delta[x]\|^2 .
\label{eq:diff}
\end{equation}
Robust fitting can only lower a self-repulsion, and the result is negative when $\|\Delta[x]\|>\|\rho[x]\|$.

\section{How a residual outgrows its density}

\noindent\textit{Q.} A least-squares residual cannot be larger than the thing fitted, since fitting nothing at all would do that well. How can that inequality hold?

\noindent\textit{A.} Your argument is right for a single projector. In global fitting every product uses all auxiliaries, so $\Delta[x]=(1-\Pi)\rho[x]$ and, by orthogonality, $\|\rho\|^2=\|\Pi\rho\|^2+\|\Delta\|^2$. Equation~\eqref{eq:diff} then gives $\|\Pi\rho\|^2\ge0$. The same holds in the pair-atomic scheme as long as $x$ is supported on products that share one domain. Each single-domain block of $G^{\rm rob}$ is therefore PSD, and every diagonal element equals $\|\widetilde{\mu\nu}\|^2\ge0$. When $x$ mixes domains, $\Delta[x]=\sum x_{\mu\nu}(1-\Pi_{{\rm dom}(\mu\nu)})\,\mu\nu$ is not a projection of $\rho[x]$. Products from different domains can nearly cancel in $\rho[x]$ while their residuals, made with different projectors, do not.

The matrix form makes this sharp. Let $C_0=V^{-1}B$ be the global coefficients and $D=C-C_0$. With $B=VC_0$ in \eqref{eq:rob},
\begin{align}
G^{\rm rob}&=C_0^TVC+C^TVC_0-C^TVC\nonumber\\
&=C_0^TVC_0-\left(C^TVC-C_0^TVC-C^TVC_0+C_0^TVC_0\right)\nonumber\\
&=G^{\rm DF}-D^TVD,\qquad G^{\rm DF}=C_0^TVC_0=B^TV^{-1}B ,
\label{eq:dvd}
\end{align}
where $C_0^TVC_0$ was added and subtracted to complete the square. Both pieces are PSD with rank at most $n_{\rm aux}$. This limits the numbers $n_\pm$ of positive and negative eigenvalues. On the null space of $C_0$, of codimension at most $n_{\rm aux}$, the form is $\le0$. The span of the positive eigenvectors meets that null space only at zero, so $n_+\le n_{\rm aux}$. The same argument with the null space of $D$ gives $n_-\le{\rm rank}\,D\le n_{\rm aux}$.

\noindent\textit{Q.} That permits negative eigenvalues. Does anything force them?

\noindent\textit{A.} Counting does, under one condition. If the $n(n+1)/2$ distinct products outnumber the auxiliaries, there are symmetric vectors $x$ with $Bx=0$: densities whose potential is orthogonal to every auxiliary function, so that the global fit of $\rho[x]$ is zero. For these the first two terms of \eqref{eq:rob} drop out,
\begin{equation}
Bx=0\quad\Rightarrow\quad x^TG^{\rm rob}x=-(Cx)^TV(Cx),
\end{equation}
which is strictly negative unless the local fits also add up to zero. Write $V=L^TL$, let the columns of $N$ be an orthonormal basis of the null space of $B$, and let $\sigma_{\max}$ be the largest singular value of $LCN$. The Rayleigh principle then gives $\lambda_{\min}\le-\sigma_{\max}^2$. The condition is $CN\ne0$. The counting is sufficient only: by \eqref{eq:dvd} any $x$ with $\|LDx\|>\|LC_0x\|$ is a negative direction, whether or not $Bx=0$. The size of an eigenvalue depends on the conventions (ordered pairs, normalised orbitals), while the number of negative ones does not, by Sylvester's law of inertia.

\section{A negative eigenvalue in closed form}

\noindent\textit{Q.} Can I see such an eigenvalue in a case small enough to do by hand?

\noindent\textit{A.} Take two centres $A$, $B$ a distance $R$ apart, each with one normalised s orbital ($a$, $b$) of exponent $\alpha$ and one s auxiliary $\chi=(\beta/\pi)^{3/2}e^{-\beta r^2}$ of unit charge. The scale of $\chi$ does not affect $G^{\rm rob}$, because the projectors do not depend on it.

One integral is needed. A unit Gaussian of exponent $p$ has transform $e^{-k^2/4p}$, so by \eqref{eq:coul} two of them, with exponents $p,q$ and separation $d$, interact like a point charge and a unit Gaussian of exponent $m$ with $1/m=1/p+1/q$. Use $1/r=(2/\sqrt\pi)\int_0^\infty e^{-s^2r^2}ds$ and do the Gaussian integral over space:
\begin{equation}
F(m,d)=\frac{2}{\sqrt\pi}\int_0^\infty\Big(\frac{m}{m+s^2}\Big)^{3/2}e^{-ms^2d^2/(m+s^2)}\,ds .
\end{equation}
The substitution $\tau^2=s^2/(m+s^2)$ gives $m/(m+s^2)=1-\tau^2$ and $ds=\sqrt m\,(1-\tau^2)^{-3/2}d\tau$, so
\begin{equation}
F(m,d)=2\sqrt{\frac m\pi}\int_0^1e^{-md^2\tau^2}d\tau=\frac{{\rm erf}(\sqrt m\,d)}{d},\qquad F(m,0)=2\sqrt{\frac m\pi}.
\label{eq:F}
\end{equation}
The products $aa$ and $bb$ are unit Gaussians of exponent $2\alpha$ on $A$ and $B$. By the Gaussian product rule $ab$ is $S=e^{-\alpha R^2/2}$ times a unit Gaussian of exponent $2\alpha$ at the midpoint, and $S$ is the overlap. With $\mu=2\alpha\beta/(2\alpha+\beta)$,
\begin{align}
v_0&=(\chi_A|aa)=F(\mu,0), & v_1&=(\chi_A|bb)=F(\mu,R), & v_m&=(\chi_A|ab)=S\,F(\mu,R/2),\nonumber\\
w_0&=(\chi_A|\chi_A)=F(\beta/2,0), & w_1&=(\chi_A|\chi_B)=F(\beta/2,R).
\end{align}
Define $g=\chi_A+\chi_B$ and $\bar g=\chi_A-\chi_B$, which are Coulomb-orthogonal by inversion symmetry, with $W=\|g\|^2=2(w_0+w_1)$ and $\|\bar g\|^2=2(w_0-w_1)$. The local fits are
\begin{equation}
\widetilde{aa}=c\,\chi_A,\qquad \widetilde{bb}=c\,\chi_B,\qquad c=\frac{v_0}{w_0},\qquad
\widetilde{ab}=\frac{(g|ab)}{W}\,g=\frac{v_m}{w_0+w_1}\,g .
\end{equation}
The domain of $ab$ is the whole auxiliary set, so its local and global fits coincide.

In the four-dimensional space of ordered pairs use the orthonormal vectors $e_1=(aa+bb)/\sqrt2$, $e_2=(ab+ba)/\sqrt2$, $e_3=(aa-bb)/\sqrt2$, and the antisymmetric $(ab-ba)/\sqrt2$, which has zero density and gives a zero eigenvalue. In the gerade block $\{e_1,e_2\}$ all fits are multiples of $g$. Since $(g|aa+bb)=2(v_0+v_1)$, the global coefficients are
\begin{equation}
c_1=\frac{v_0+v_1}{\sqrt2\,(w_0+w_1)},\qquad c_2=\frac{\sqrt2\,v_m}{w_0+w_1}.
\end{equation}
The local coefficient of $e_1$ is $c/\sqrt2$, so $D$ has the components $(\delta/\sqrt2,\,0)$ with
\begin{equation}
\delta=\frac{v_0}{w_0}-\frac{v_0+v_1}{w_0+w_1}=\frac{v_0w_1-v_1w_0}{w_0(w_0+w_1)}=\frac{v_0}{w_0+w_1}\Big(\frac{w_1}{w_0}-\frac{v_1}{v_0}\Big).
\end{equation}
Equation~\eqref{eq:dvd} gives the block and its determinant:
\begin{align}
G_g&=W\begin{pmatrix}c_1^2-\delta^2/2&c_1c_2\\ c_1c_2&c_2^2\end{pmatrix},\\
\det G_g&=W^2\left[(c_1^2-\tfrac12\delta^2)c_2^2-c_1^2c_2^2\right]=-\tfrac12W^2c_2^2\delta^2=-4v_m^2\delta^2 ,
\end{align}
where the last step uses $W^2c_2^2=4(w_0+w_1)^2\cdot2v_m^2/(w_0+w_1)^2=8v_m^2$. A negative determinant means one positive and one negative eigenvalue, $\lambda_\pm=\frac12\big[{\rm tr}\pm({\rm tr}^2-4\det)^{1/2}\big]$. By \eqref{eq:F}, $F(m,R)/F(m,0)=\int_0^1e^{-mR^2\tau^2}d\tau$ decreases strictly with $m$, so $\delta=0$ requires $\mu=\beta/2$, that is $4\alpha=2\alpha+\beta$, or $\beta=2\alpha$. That is the case in which $\chi_A=aa$ and the one-centre fit is exact. In this model every other $\beta$ produces a negative eigenvalue. At fixed exponents it vanishes only in the limits $R\to\infty$, where $v_m\to0$, and $R\to0$, where $w_1/w_0$ and $v_1/v_0$ both tend to 1 and $\delta\to0$.

For $e_3$ the fits are multiples of $\bar g$, with local coefficient $c/\sqrt2$ and global coefficient $c_0/\sqrt2$, where $c_0=(v_0-v_1)/(w_0-w_1)$ because $(\bar g|aa-bb)=2(v_0-v_1)$. Then
\begin{equation}
\lambda_u=2(w_0-w_1)\,\tfrac12\left[c_0^2-(c-c_0)^2\right]=(w_0-w_1)\,c\,(2c_0-c).
\end{equation}

\noindent\textit{Q.} What are the numbers?

\noindent\textit{A.} Choose round parameters $R=1.4$ bohr, $\alpha=0.05$ and $\beta=1$ bohr$^{-2}$, a diffuse orbital with an auxiliary too tight for it. The numerical check gives $\mu=0.090909$ bohr$^{-2}$, $S=0.952181$, and in $E_h$ $v_0=0.340219$, $v_1=0.321048$, $v_m=0.319204$, $w_0=0.797885$, $w_1=0.598919$, $W=2.793607$. Then
\begin{align}
c&=0.340219/0.797885=0.42640,\nonumber\\
\delta&=0.42640-0.661267/1.396804=0.42640-0.47341=-0.04701,\nonumber\\
\det G_g&=-4(0.319204)^2(0.047013)^2=-0.000901\ E_h^2,\nonumber\\
{\rm tr}\,G_g&=W\,(0.11206-0.00111+0.10445)=0.60175\ E_h,\nonumber\\
\lambda_\pm&=\tfrac12(0.60175\pm0.60474)=0.6032,\ -0.00149\ E_h,\nonumber\\
c_0&=0.019171/0.198966=0.09635,\nonumber\\
\lambda_u&=0.198966\times0.42640\times(0.19271-0.42640)=-0.01983\ E_h .\nonumber
\end{align}
The robust matrix has two negative eigenvalues, the most that $n_-\le n_{\rm aux}=2$ allows. The exact matrix has eigenvalues $0$, $0.000069$, $0.008005$ and $0.954071\,E_h$. The program tests the closed-form spectrum against the matrix assembled from PySCF integrals, the presence of $\lambda_-$ for four values of $\beta\neq2\alpha$, and the absence of any negative eigenvalue at $\beta=2\alpha$.

\noindent\textit{Q.} That auxiliary was poor on purpose. What happens with a published one?

\noindent\textit{A.} For water (bond length 0.96~\AA, angle $104.5^\circ$) in cc-pVDZ with cc-pVDZ-JKFIT there are $n=24$ orbitals, 300 distinct products and 116 auxiliaries. Counting eigenvalues larger than $10^{-9}\,E_h$ in magnitude, $G^{\rm rob}$ has 115 positive and 84 negative ones, both within the limit of 116. The spectrum has no gap at this cut-off, so the two counts change with the cut-off and, unlike the exact inertia, with the choice of basis. The lowest is $-1.36\times10^{-2}\,E_h$ and the highest $24.8\,E_h$. The lowest value belongs to this auxiliary set: with the same orbitals it is $-1.35\times10^{-3}\,E_h$ for cc-pVTZ-JKFIT and $-3.39\times10^{-2}\,E_h$ for def2-universal-JKFIT. The best vector in the null space of $B$ has robust self-repulsion $-3.49\times10^{-3}\,E_h$ where the exact value is $+6.77\times10^{-3}\,E_h$. The lowest eigenvalue lies about four times lower than this bound, so its eigenvector is not in the null space. On this molecule the program tests \eqref{eq:dvd} against an independently built $G^{\rm DF}$, the PSD property of $G-G^{\rm rob}$, of $G^{\rm DF}-G^{\rm rob}$ and of the single-domain blocks, the eigenvalue counts, and the null-space bound.

\section{From an eigenvalue to an attraction}

\noindent\textit{Q.} An eigenvalue of $-0.0015\,E_h$ beside one of $+0.6\,E_h$ looks harmless, and its eigenvector need not be the density of any orbital. Why should electrons care?

\noindent\textit{A.} Both objections are fair, and a negative eigenvalue alone does no damage. An orbital $\phi=\sum c_\mu\mu$ has pair vector $d_{\mu\nu}=c_\mu c_\nu$ with $|d|^2=(c^Tc)^2$. Normalisation fixes $c^T\mathsf Sc=1$, with $\mathsf S$ the overlap matrix, so $c^Tc\le1/s_{\min}$, where $s_{\min}$ is its smallest eigenvalue. Hence, for $\lambda_{\min}<0$,
\begin{equation}
J^{\rm rob}=(\phi\phi|\phi\phi)^{\rm rob}=d^TG^{\rm rob}d\ \ge\ \lambda_{\min}/s_{\min}^2 .
\label{eq:bound}
\end{equation}
In a finite basis the energy stays bounded below, but near-linear dependence loosens the bound as $s_{\min}^{-2}$.

In the model $s_{\min}=1-S$, and its eigenvector is $\sigma_u=(a-b)/\sqrt{2(1-S)}$, with density
\begin{equation}
\sigma_u^2=\frac{aa+bb-2ab}{2(1-S)}=\frac{e_1-e_2}{\sqrt2\,(1-S)} .
\end{equation}
Its fit is $t\,g$, and its overlap with $g$ is $u=(g|\sigma_u^2)$. From the local fits and from $(g|aa+bb)=2(v_0+v_1)$, $(g|ab)=2v_m$,
\begin{equation}
t=\frac{v_0/w_0-2v_m/(w_0+w_1)}{2(1-S)},\qquad u=\frac{v_0+v_1-2v_m}{1-S},
\end{equation}
and \eqref{eq:rob} gives
\begin{equation}
J^{\rm rob}=2tu-Wt^2=t\,(2u-Wt).
\label{eq:J}
\end{equation}
Since $g$ and $\sigma_u^2$ are positive densities, $u>0$. So $J^{\rm rob}$ is positive only for $0<t<2u/W$. The global fit sits at the centre of this window, $t=u/W$, and gives $J^{\rm DF}=u^2/W$. The local fit leaves the window from below when the fitted charge $2t$ turns negative. With $1-S=0.047819$,
\begin{align}
t&=\frac{0.42640-0.45705}{0.095638}=-0.3205,\qquad u=\frac{0.661267-0.638408}{0.047819}=0.4780\ E_h,\nonumber\\
J^{\rm rob}&=-0.320452\,(0.956100+0.895217)=-0.5933\ E_h=-16.14\ {\rm eV},\nonumber\\
J^{\rm DF}&=(0.478050)^2/2.793607=0.0818\ E_h .\nonumber
\end{align}
The exact value is $0.2054\,E_h$. A density holding one electron has been fitted by a distribution holding $-0.64$ electron. The true density then attracts its fit (the term $2tu<0$), and the self-repulsion of the fit is subtracted as well. The global fit with the same two auxiliaries recovers only 40\% of the exact $J$ but keeps the sign. A Fourier-space quadrature of the residual gives $\|\Delta\|^2=0.798623\,E_h$, and $0.205365-0.798623=-0.593258\,E_h$ confirms \eqref{eq:diff}; this agreement is tested. The root of $t=0$ lies at $\alpha=0.1069$ bohr$^{-2}$, and the program tests that $J^{\rm rob}$ from integrals changes sign between 1\% below and 1\% above it.

The amplification is $|d|^2=1/(1-S)^2=437$. The vector $d$ lies in the gerade block, where the floor is $\lambda_-|d|^2=-0.001493\times437=-0.65\,E_h$, so $\sigma_u^2$ points almost along the negative eigenvector. The larger negative eigenvalue $\lambda_u$ matters less. An orbital $\cos\theta\,\sigma_g+\sin\theta\,\sigma_u$, with $\sigma_g=(a+b)/\sqrt{2(1+S)}$, has $c_a^2-c_b^2=(c_a+c_b)(c_a-c_b)=\sin2\theta/\sqrt{1-S^2}$, so its $e_3$ component squared is at most $1/[2(1-S^2)]=5.4$, and $\lambda_u$ contributes no less than $-0.11\,E_h$. The lowest eigenvalue is thus not by itself a measure of the danger.

Robust pair-atomic fitting can give the integral matrix negative eigenvalues, and in the two-centre model a normalised orbital thereby acquires a negative self-repulsion. It remains to find how this grows for more diffuse orbitals and larger auxiliary sets, what it does to the Hartree--Fock energy, and how to prevent it.
